**Newton shooting for the periodic trap state of a switched transistor**

The program finds the trap occupancies *f* that repeat after one switching cycle, Φ(*f*) = *f*, for two trap groups whose capture rate falls exponentially with the trapped density *Q*. *M* is the derivative of the cycle map Φ, and its eigenvalues are the multipliers. The program asserts that *M* agrees with finite differences, that Φ preserves the order "first occupancy larger, second smaller" for sampled pairs, and that Newton searches from five starts agree. It also asserts that separately coded brute-force runs from empty traps and from the two extreme states reach the Newton result. Further assertions cover the convergence rate, the error left by a small-change stopping rule, and the first-order error of the fast-switching average. At 10 kHz the output shows 11 cycle integrations for Newton shooting from empty traps, against 2867 plain cycles to come within 10⁻⁶ of the periodic state. Stopping when the change per cycle falls below 10⁻⁶ leaves an error of 2.4 × 10⁻⁴. Lines near the end show how field-assisted emission, temperature, hot electrons and electrode distance change the trapped density.

## Verification by program

```python
"""Periodic steady state of trap occupancies in a switched GaN transistor.

Result under test: Newton shooting on the one-cycle map Phi finds the state
Phi(f) = f that brute-force simulation of many cycles reaches, and for two trap
groups this state is unique if the extreme starts (0,1) and (1,0) share a limit.

f[i]  : filled fraction of trap group i, recorded at turn-off of the transistor
Q     : trapped areal density, sum of DENSITY[i]*f[i], in cm^-2
phase : (capture rate at Q=0 in 1/s, emission rates in 1/s, feedback b in cm^2)
        with capture rate c(Q) = c(0)*exp(-b*Q)
M     : derivative of Phi with respect to f; its eigenvalues are the multipliers
A cycle is the blocking (off) phase followed by the conducting (on) phase.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Rough typical values for a GaN power transistor
MASS = 0.20 * sc.m_e
EPS = 9.5 * sc.epsilon_0
SIGMA = 1e-15                          # capture cross-section, cm^2
DEPTH = np.array([0.50, 0.60])         # trap depth below conduction band, eV
DENSITY = np.array([4e11, 6e11])       # trap densities, cm^-2
N_OFF = 1e12                           # leakage electrons at traps, off, cm^-3
BAND_ON = 0.50                         # band above Fermi level at traps, on, eV
DISTANCE = 20.0                        # trap sheet to near electrode, nm
BACK_PLANE = 3000.0                    # distance of back plane, nm
CHANNEL = 8e12                         # channel density without trapping, cm^-2
DUTY_ON = 0.5
FREQ = 1e4                             # Hz
FIELD_OFF = 0.3                        # local off-state field, MV/cm
FIELD_BREAK = 3.3                      # rough breakdown field, MV/cm


def lift_per_density(distance_nm):
    """Band lift in eV per trapped electron per cm^2."""
    return sc.e * 1e4 * distance_nm * 1e-9 / EPS


def material(temp):
    kt = sc.k * temp / sc.e
    speed = 100 * math.sqrt(3 * sc.k * temp / MASS)
    n_c = 2e-6 * (2 * math.pi * MASS * sc.k * temp / sc.h**2) ** 1.5
    return kt, speed, n_c


def build(temp=300.0, electron_temp=None, distance=DISTANCE, gain_off=1.0):
    kt, speed, n_c = material(temp)
    kt_off = kt if electron_temp is None else sc.k * electron_temp / sc.e
    emission = SIGMA * speed * n_c * np.exp(-DEPTH / kt)
    lift = lift_per_density(distance)
    off = (SIGMA * speed * N_OFF, emission * gain_off, lift / kt_off)
    on = (SIGMA * speed * n_c * math.exp(-BAND_ON / kt), emission, lift / kt)
    return off, on


def durations(freq):
    return (1 - DUTY_ON) / freq, DUTY_ON / freq


def augmented(t, y, phase):
    c0, emission, b = phase
    f, sens = y[:2], y[2:].reshape(2, 2)
    c = c0 * math.exp(-b * (DENSITY @ f))
    jac = -np.diag(c + emission) - b * c * np.outer(1 - f, DENSITY)
    return np.concatenate([c * (1 - f) - emission * f, (jac @ sens).ravel()])


def cycle(f, model, times):
    """Adaptive integration: end state, M, and state at turn-on."""
    y = np.concatenate([f, np.eye(2).ravel()])
    states = []
    for phase, duration in zip(model, times):
        sol = solve_ivp(augmented, (0, duration), y, method="DOP853",
                        rtol=1e-12, atol=1e-14, args=(phase,))
        assert sol.success
        y = sol.y[:, -1]
        states.append(y[:2].copy())
    return y[:2], y[2:].reshape(2, 2), states[0]


def shoot(start, model, times, tol=1e-8):
    """Safeguarded Newton search for a fixed point of the cycle map."""
    f = np.array(start, float)
    end, mono, _ = cycle(f, model, times)
    count, steps, path = 1, [], [f]
    for _ in range(80):
        residual = end - f
        step = np.linalg.solve(np.eye(2) - mono, residual)
        steps.append(np.max(np.abs(step)))
        if steps[-1] < tol:
            f = f + step
            end, mono, turn_on = cycle(f, model, times)
            return dict(f=f, mono=mono, turn_on=turn_on, steps=steps,
                        path=path, count=count + 1)
        damping, accepted = 1.0, False
        while damping > 1e-3 and not accepted:
            trial = f + damping * step
            if np.all(trial >= 0) and np.all(trial <= 1):
                new_end, new_mono, _ = cycle(trial, model, times)
                count += 1
                accepted = (np.linalg.norm(new_end - trial)
                            < np.linalg.norm(residual))
            damping /= 2
        if not accepted:               # plain cycle never leaves the square
            trial = end
            new_end, new_mono, _ = cycle(trial, model, times)
            count += 1
        f, end, mono = trial, new_end, new_mono
        path.append(f)
    raise AssertionError("Newton shooting did not converge")


def brute(start, model, times, substeps, cycles):
    """Fixed-step fourth-order Runge-Kutta, separately coded, no derivatives."""
    x, y = map(float, start)
    plan = []
    for (c0, em, b), duration, n in zip(model, times, substeps):
        plan.append((float(c0), float(em[0]), float(em[1]),
                     float(b * DENSITY[0]), float(b * DENSITY[1]),
                     duration / n, n))
    exp = math.exp

    def slope(u, w, c0, e1, e2, b1, b2):
        c = c0 * exp(-b1 * u - b2 * w)
        return c * (1 - u) - e1 * u, c * (1 - w) - e2 * w

    record = [(x, y)]
    for _ in range(cycles):
        for c0, e1, e2, b1, b2, h, n in plan:
            for _ in range(n):
                p1, r1 = slope(x, y, c0, e1, e2, b1, b2)
                p2, r2 = slope(x + h/2*p1, y + h/2*r1, c0, e1, e2, b1, b2)
                p3, r3 = slope(x + h/2*p2, y + h/2*r2, c0, e1, e2, b1, b2)
                p4, r4 = slope(x + h*p3, y + h*r3, c0, e1, e2, b1, b2)
                x += h / 6 * (p1 + 2*p2 + 2*p3 + p4)
                y += h / 6 * (r1 + 2*r2 + 2*r3 + r4)
        record.append((x, y))
    return np.array(record)


def averaged(model):
    """Fast-switching limit from cycle-averaged rates."""
    weights = (1 - DUTY_ON, DUTY_ON)
    emission = sum(w * p[1] for w, p in zip(weights, model))

    def occupancy(q):
        c = sum(w * p[0] * math.exp(-p[2] * q) for w, p in zip(weights, model))
        return c / (c + emission)
    q = brentq(lambda s: DENSITY @ occupancy(s) - s, 0, DENSITY.sum(),
               xtol=1.0, rtol=1e-14)
    return occupancy(q)


def gap(a, b):
    return float(np.max(np.abs(np.asarray(a) - np.asarray(b))))


model, times = build(), durations(FREQ)
kt, speed, n_c = material(300.0)

# Band lift and channel image charge from a finite-difference Poisson solution
h_nm = 10.0
nodes = int(BACK_PLANE / h_nm) - 1
lap = 2 * np.eye(nodes) - np.eye(nodes, k=1) - np.eye(nodes, k=-1)
source = np.zeros(nodes)
sheet = int(DISTANCE / h_nm) - 1
source[sheet] = sc.e * 1e16 * h_nm * 1e-9 / EPS      # 1e12 electrons per cm^2
potential = np.linalg.solve(lap, source)
lift_fd = potential[sheet]
image_share = EPS * potential[0] / (h_nm * 1e-9) / (sc.e * 1e16)
lift_model = lift_per_density(DISTANCE) * 1e12
assert abs(lift_fd / lift_model - 1) < 0.01          # back plane is neglected
assert abs(image_share - 1) < 0.01

# Sensitivity matrix against central differences, short and long cycles
for freq in (FREQ, 100.0):
    point, delta = np.array([0.2, 0.6]), 1e-4
    mono = cycle(point, model, durations(freq))[1]
    numeric = np.column_stack([
        (cycle(point + delta * unit, model, durations(freq))[0]
         - cycle(point - delta * unit, model, durations(freq))[0]) / (2 * delta)
        for unit in np.eye(2)])
    assert gap(mono, numeric) < 1e-5

# The cycle map preserves the order "first larger, second smaller"
rng = np.random.default_rng(1)
for _ in range(10):
    a, b = rng.random(2), rng.random(2)
    low = np.array([min(a[0], b[0]), max(a[1], b[1])])
    high = np.array([max(a[0], b[0]), min(a[1], b[1])])
    low_end = cycle(low, model, durations(100.0))[0]
    high_end = cycle(high, model, durations(100.0))[0]
    assert low_end[0] < high_end[0] and low_end[1] > high_end[1]

# Newton from several starts
best = shoot((0, 0), model, times)
f_star, mono = best["f"], best["mono"]
counts = [best["count"]]
for start in ((1, 1), (0, 1), (1, 0), (0.5, 0.5)):
    other = shoot(start, model, times)
    counts.append(other["count"])
    assert gap(other["f"], f_star) < 1e-8
errors = [gap(p, f_star) for p in best["path"]]
for now, after in zip(errors, errors[1:]):
    if now < 0.01:
        assert after < 50 * now**2 + 1e-9            # quadratic convergence
multipliers = np.linalg.eigvals(mono)
assert np.all(np.abs(np.imag(multipliers)) < 1e-12)
multipliers = np.sort(np.real(multipliers))
assert 0 < multipliers[0] and multipliers[1] < 1
rho = multipliers[1]

# Without feedback the cycle map is affine: one Newton step is enough
linear = shoot((0, 0), build(distance=0.0), times)
assert len(linear["steps"]) == 2

# Brute force from the two extreme corners and from a fresh device
CYCLES = 12000
from_low = brute((0, 1), model, times, (20, 4), CYCLES)
from_high = brute((1, 0), model, times, (20, 4), CYCLES)
fresh = brute((0, 0), model, times, (20, 4), CYCLES)
for run in (from_low, from_high, fresh):
    assert gap(run[-1], f_star) < 1e-8
for run, sign in ((from_low, 1), (from_high, -1)):
    change = sign * np.diff(run, axis=0)
    assert np.all(change[:, 0] > -1e-14) and np.all(change[:, 1] < 1e-14)

# Speed of brute force and the error left by a small-change stopping rule
distance_left = np.max(np.abs(fresh - f_star), axis=1)
cycles_needed = int(np.argmax(distance_left < 1e-6))
k0 = int(np.argmax(distance_left < 1e-4))
rho_brute = (distance_left[k0 + 200] / distance_left[k0]) ** (1 / 200)
assert abs((1 - rho_brute) / (1 - rho) - 1) < 0.01
moves = np.diff(fresh, axis=0)
stop = int(np.argmax(np.max(np.abs(moves), axis=1) < 1e-6))
left_true = distance_left[stop + 1]
left_formula = np.max(np.abs(
    mono @ np.linalg.solve(np.eye(2) - mono, moves[stop])))
assert abs(left_formula / left_true - 1) < 0.03

# Averaged limit: error at turn-off is first order in the period
f_avg = averaged(model)
gap_short = gap(shoot(f_avg, model, durations(1e5))["f"], f_avg)
gap_long = gap(shoot(f_avg, model, durations(5e4))["f"], f_avg)
assert 1.9 < gap_long / gap_short < 2.1

# Frequency sweep, with brute force where the ripple is large
sweep = []
for freq in (10.0, 100.0, 1e3, 1e4, 1e5):
    sweep.append((freq, shoot((0.5, 0.5), model, durations(freq))))
for (freq, res), substeps, n in zip(sweep[:2], ((2000, 500), (400, 100)),
                                    (40, 120)):
    long_run = brute((1, 1), model, durations(freq), substeps, n)
    assert gap(long_run[-1], res["f"]) < 1e-8

# Neglected effects, sized by solving again
slope_wkb = (4 / 3 * math.sqrt(2 * MASS) * (sc.k * 300.0) ** 1.5
             / (sc.e * sc.hbar * FIELD_OFF * 1e8))
gain = np.array([1 + quad(lambda u: math.exp(u - slope_wkb * u**1.5),
                          0, depth / kt)[0] for depth in DEPTH])
q_on = DENSITY @ best["turn_on"]
q_off = DENSITY @ f_star


def charge(changed):
    return DENSITY @ shoot((0.5, 0.5), changed, times)["turn_on"]


q_field = charge(build(gain_off=gain))
q_warm = charge(build(temp=400.0))
q_hot = charge(build(electron_temp=1000.0))
q_far = charge(build(distance=2 * DISTANCE))
assert q_field < q_on and q_warm < q_on and q_far < q_on < q_hot
spacing = 1e7 / math.sqrt(q_on)
pair_energy = 1e3 * sc.e / (4 * math.pi * EPS * spacing * 1e-9)

print(f"Trap depths: {DEPTH[0]:.2f}, {DEPTH[1]:.2f} eV")
print(f"Trap densities: {DENSITY[0]:.1e}, {DENSITY[1]:.1e} cm^-2")
print(f"Cross-section {SIGMA:.1e} cm^2; mass {MASS/sc.m_e:.2f} m_e; "
      f"permittivity {EPS/sc.epsilon_0:.1f} eps0")
print(f"Off-state electron density at traps: {N_OFF:.1e} cm^-3")
print(f"On-state band height at traps: {BAND_ON:.2f} eV")
print(f"Electrode distance {DISTANCE:.0f} nm; channel {CHANNEL:.1e} cm^-2")
print(f"Frequency {FREQ/1e3:.0f} kHz; on-duty {DUTY_ON:.2f}; 300 K")
print(f"Thermal energy {1e3*kt:.2f} meV; thermal speed {speed:.3e} cm/s; "
      f"N_c {n_c:.3e} cm^-3")
print(f"Emission rates: {model[0][1][0]:.2f}, {model[0][1][1]:.3f} 1/s")
print(f"Capture rate at Q=0: off {model[0][0]:.4e}, on {model[1][0]:.2f} 1/s")
print(f"Band lift per 1e12 cm^-2: {lift_model:.4f} eV "
      f"(b = {model[0][2]*1e12:.3f} per 1e12 cm^-2)")
print("Newton steps from empty traps: "
      + ", ".join(f"{s:.1e}" for s in best["steps"]))
print("Cycle integrations from (0,0),(1,1),(0,1),(1,0),(.5,.5): "
      + ", ".join(map(str, counts)))
print(f"Newton steps without feedback: {linear['steps'][0]:.3f}, "
      f"{linear['steps'][1]:.1e}")
print(f"Trapped density without feedback, turn-on: "
      f"{DENSITY @ linear['turn_on']:.4e} cm^-2")
print(f"Occupancies at turn-off: {f_star[0]:.8f}, {f_star[1]:.8f}")
print(f"Brute force, fresh start:  {fresh[-1][0]:.8f}, {fresh[-1][1]:.8f}")
print(f"Brute force, start (0,1):  {from_low[-1][0]:.8f}, "
      f"{from_low[-1][1]:.8f}")
print(f"Brute force, start (1,0):  {from_high[-1][0]:.8f}, "
      f"{from_high[-1][1]:.8f}")
print(f"Brute-force cycles simulated per start: {CYCLES}")
print(f"Largest brute-force deviation from Newton: "
      f"{max(gap(r[-1], f_star) for r in (fresh, from_low, from_high)):.1e}")
print(f"Occupancies at turn-on: {best['turn_on'][0]:.8f}, "
      f"{best['turn_on'][1]:.8f}")
print(f"Multipliers: {multipliers[0]:.6f}, {multipliers[1]:.6f}")
print(f"Largest multiplier from brute force: {rho_brute:.6f}")
print(f"Slow settling time: {-1e3/(FREQ*math.log(rho)):.2f} ms")
print(f"Fresh-start cycles to error below 1e-6: {cycles_needed}")
print(f"Stop at change below 1e-6: cycle {stop+1}, true error "
      f"{left_true:.3e}, predicted {left_formula:.3e}")
print(f"Trapped density: turn-on {q_on:.5e}, turn-off {q_off:.5e} cm^-2")
print(f"Resistance ratio: turn-on {CHANNEL/(CHANNEL-q_on):.5f}, "
      f"turn-off {CHANNEL/(CHANNEL-q_off):.5f}")
print(f"Averaged limit: occupancies {f_avg[0]:.6f}, {f_avg[1]:.6f}; "
      f"Q {DENSITY @ f_avg:.5e} cm^-2")
print(f"Averaging error at turn-off: 100 kHz {gap_short:.3e}, "
      f"50 kHz {gap_long:.3e}")
print("Sweep: frequency (Hz), Q turn-on, Q turn-off (cm^-2), "
      "largest multiplier, cycles")
for freq, res in sweep:
    top = np.max(np.real(np.linalg.eigvals(res["mono"])))
    print(f"  {freq:8.0f}  {DENSITY @ res['turn_on']:.4e}  "
          f"{DENSITY @ res['f']:.4e}  {top:.6f}  {res['count']}")
print(f"Tunnel-assisted emission gain at {FIELD_OFF:.1f} MV/cm: "
      f"{gain[0]:.2f}, {gain[1]:.2f}")
print(f"Q at turn-on with this gain: {q_field:.3e} cm^-2")
print(f"Q at turn-on, 400 K lattice: {q_warm:.3e} cm^-2")
print(f"Q at turn-on, 1000 K leakage electrons: {q_hot:.3e} cm^-2")
print(f"Q at turn-on, electrode at {2*DISTANCE:.0f} nm: {q_far:.3e} cm^-2")
print(f"Back plane at {BACK_PLANE/1e3:.0f} um: lift changes by "
      f"{100*(lift_fd/lift_model-1):.2f} %, channel image share "
      f"{image_share:.4f}")
print(f"Degeneracy N_off/N_c: {N_OFF/n_c:.1e}; field/rough breakdown field: "
      f"{FIELD_OFF/FIELD_BREAK:.2f}")
print(f"Trapped-electron spacing {spacing:.1f} nm; bare pair energy "
      f"{pair_energy:.1f} meV")
print("PASS")
```

It prints:

```
Trap depths: 0.50, 0.60 eV
Trap densities: 4.0e+11, 6.0e+11 cm^-2
Cross-section 1.0e-15 cm^2; mass 0.20 m_e; permittivity 9.5 eps0
Off-state electron density at traps: 1.0e+12 cm^-3
On-state band height at traps: 0.50 eV
Electrode distance 20 nm; channel 8.0e+12 cm^-2
Frequency 10 kHz; on-duty 0.50; 300 K
Thermal energy 25.85 meV; thermal speed 2.612e+07 cm/s; N_c 2.244e+18 cm^-3
Emission rates: 233.56, 4.880 1/s
Capture rate at Q=0: off 2.6116e+04, on 233.56 1/s
Band lift per 1e12 cm^-2: 0.3810 eV (b = 14.736 per 1e12 cm^-2)
Newton steps from empty traps: 2.1e-01, 1.2e-01, 1.3e-01, 1.2e-01, 9.2e-02, 5.0e-02, 1.4e-02, 9.7e-04, 4.6e-06, 1.0e-10
Cycle integrations from (0,0),(1,1),(0,1),(1,0),(.5,.5): 11, 8, 14, 8, 6
Newton steps without feedback: 0.999, 1.5e-16
Trapped density without feedback, turn-on: 9.9464e+11 cm^-2
Occupancies at turn-off: 0.05548701, 0.73871307
Brute force, fresh start:  0.05548701, 0.73871307
Brute force, start (0,1):  0.05548701, 0.73871307
Brute force, start (1,0):  0.05548701, 0.73871307
Brute-force cycles simulated per start: 12000
Largest brute-force deviation from Newton: 2.6e-14
Occupancies at turn-on: 0.05612715, 0.73889016
Multipliers: 0.967262, 0.995820
Largest multiplier from brute force: 0.995819
Slow settling time: 23.87 ms
Fresh-start cycles to error below 1e-6: 2867
Stop at change below 1e-6: cycle 1560, true error 2.379e-04, predicted 2.381e-04
Trapped density: turn-on 4.65785e+11, turn-off 4.65423e+11 cm^-2
Resistance ratio: turn-on 1.06182, turn-off 1.06177
Averaged limit: occupancies 0.055808, 0.738802; Q 4.65604e+11 cm^-2
Averaging error at turn-off: 100 kHz 3.201e-05, 50 kHz 6.403e-05
Sweep: frequency (Hz), Q turn-on, Q turn-off (cm^-2), largest multiplier, cycles
        10  4.9231e+11  3.6918e+11  0.026201  5
       100  4.7822e+11  4.4614e+11  0.663468  6
      1000  4.6737e+11  4.6375e+11  0.958987  6
     10000  4.6578e+11  4.6542e+11  0.995820  6
    100000  4.6562e+11  4.6559e+11  0.999581  6
Tunnel-assisted emission gain at 0.3 MV/cm: 12.55, 12.55
Q at turn-on with this gain: 3.769e+11 cm^-2
Q at turn-on, 400 K lattice: 2.614e+11 cm^-2
Q at turn-on, 1000 K leakage electrons: 8.290e+11 cm^-2
Q at turn-on, electrode at 40 nm: 2.753e+11 cm^-2
Back plane at 3 um: lift changes by -0.67 %, channel image share 0.9933
Degeneracy N_off/N_c: 4.5e-07; field/rough breakdown field: 0.09
Trapped-electron spacing 14.7 nm; bare pair energy 10.3 meV
PASS
```
